# Full-Depletion Potential of a GaN Fin Gated on Both Sides

## Problem

A vertical GaN transistor carries its current along a thin fin. Metal gates on the two sidewalls are held at the same voltage and can drive the electrons out of the fin. The fin is \(w=200\) nm wide, its net donor density is uniform, \(N=1\times10^{17}\ \text{cm}^{-3}\), and its relative permittivity is 8.9.

1. Find the potential difference between the middle of the fin and its sidewalls when the gates have driven all the electrons out of the fin, leaving only ionized donors. This is the full-depletion potential \(\psi_{\rm fd}\).
2. Find the corresponding value if only one sidewall is gated and no field leaves through the other.
3. Decide whether a sidewall potential lowered by \(\psi_{\rm fd}\) really empties the fin at 300 K.

The fin is taken to be long and tall compared with its width, so that the potential varies only across it. Let \(x\) run across the fin, with \(x=0\) in the middle and the sidewalls at \(x=\pm a\), where \(a=w/2=100\) nm. There is no charge inside the fin other than ionized donors and, in question 3, electrons.

## First estimate by scaling

The available quantities are the donor charge density \(qN\), the permittivity \(\varepsilon\) and a length. A charge density times a length is a charge per area. Divided by \(\varepsilon\) this is a field, and a further length turns it into a potential:

\[
\psi\sim\frac{qN\,(\text{length})^2}{\varepsilon}.
\]

Symmetry selects the length. Each gate removes the electrons from its own half of the fin, so the length is \(a\), not \(w\). In SI units,

\[
qN=(1.6022\times10^{-19}\ \text{C})(10^{23}\ \text{m}^{-3})=1.6022\times10^{4}\ \text{C/m}^3,
\]

\[
\varepsilon=8.9\times8.8542\times10^{-12}\ \text{F/m}=7.8802\times10^{-11}\ \text{F/m}.
\]

The estimate is therefore

\[
\frac{qNa^2}{\varepsilon}=\frac{(1.6022\times10^{4})(10^{-7})^2}{7.8802\times10^{-11}}\ \text{V}\approx2.03\ \text{V}.
\]

The full-depletion potential should be of the order of a volt or two. It should grow in proportion to the doping and to the square of the width. Scaling cannot supply the numerical factor.

## Exact solution of the depletion model

**Two gates.** With every donor ionized and no electrons left, the charge density is \(+qN\) throughout the fin. Gauss's law in one dimension reads

\[
\frac{dE}{dx}=\frac{qN}{\varepsilon}.
\]

The two halves are mirror images, so the field at \(x\) is opposite to the field at \(-x\). At \(x=0\) it must equal its own negative and hence vanish. Integrating from there gives

\[
E(x)=\frac{qN}{\varepsilon}\int_0^x dx'=\frac{qNx}{\varepsilon}.
\]

For \(x>0\) the field points outwards, from the positive donors to the negative charge on the gate. It is largest at the sidewall:

\[
E(a)=\frac{qNa}{\varepsilon}=0.203\ \text{MV/cm}.
\]

Since \(E=-d\psi/dx\), the potential falls from the middle to the sidewall by

\[
\psi_{\rm fd}=\psi(0)-\psi(a)=\int_0^aE\,dx=\frac{qN}{\varepsilon}\,\frac{a^2}{2}.
\]

Inserting \(a=w/2\) gives

\[
\boxed{\;\psi_{\rm fd}=\frac{qNa^2}{2\varepsilon}=\frac{qNw^2}{8\varepsilon}\;}
\]

and, for the given fin,

\[
\psi_{\rm fd}=\frac{(1.6022\times10^{4})(10^{-14})}{2\,(7.8802\times10^{-11})}\ \text{V}=1.02\ \text{V}.
\]

The middle is at the higher potential. An electron has charge \(-q\), so its potential energy there is 1.02 eV lower than at the sidewalls, and the last electrons to leave are those in the middle.

**One gate.** Let the gate be at \(x=-a\), and let no field leave through the face at \(x=+a\). The point of zero field is now that far face. At a distance \(s\) from it, the field has magnitude \(qNs/\varepsilon\), and the potential difference across the fin is

\[
\int_0^w\frac{qNs}{\varepsilon}\,ds=\frac{qNw^2}{2\varepsilon}=4.07\ \text{V}.
\]

This is four times the two-sided value, because the depleted distance is twice as long and enters as a square.

## Comparison of estimate and solution

The estimate of 2.03 V is twice the exact 1.02 V. It multiplied the largest field by the full distance \(a\), whereas the field rises linearly from zero and its mean is half the maximum.

The dependence on \(N\), \(w\) and \(\varepsilon\) was correct. If the fin is 210 nm wide instead of 200 nm, with doping and permittivity held fixed, the potential rises by the factor \((210/200)^2=1.10\), to 1.12 V. A 5% error in width thus becomes a 10% error in potential.

## A partly depleted fin

At a smaller potential drop \(\psi\), each gate depletes a layer of thickness \(W<a\), and a neutral core remains between the layers. The field is zero at the edge of the core, so the same integration with \(W\) in place of \(a\) gives

\[
\psi=\frac{qNW^2}{2\varepsilon}
\quad\Longrightarrow\quad
W=\sqrt{\frac{2\varepsilon\psi}{qN}}=a\sqrt{\frac{\psi}{\psi_{\rm fd}}}.
\]

For \(\psi=0.5\) V this is \(W=100\sqrt{0.5/1.0166}\) nm \(=70.1\) nm, which leaves a core about 60 nm wide. Half the full-depletion potential removes about 70% of the electrons, because the charge grows only as the square root of the potential.

## Does 1.02 V empty the fin?

The depletion model treats the electrons as either fully present or absent. At a finite temperature their density changes smoothly. Let \(\phi(x)\) be the potential measured from its value in neutral material, and let \(V_t=kT/q\), which is 25.85 mV at 300 K. With a constant Fermi level across the fin, Boltzmann statistics and fully ionized donors,

\[
n=N e^{\phi/V_t},\qquad
\frac{d^2\phi}{dx^2}=-\frac{qN}{\varepsilon}\left(1-e^{\phi/V_t}\right).
\]

Let the sidewalls be at \(\phi(\pm a)=-B\), with \(B>0\). The quantity \(B\) is called the bending. It differs from the centre-to-sidewall drop as soon as the centre itself falls below the neutral level.

**Check on the partly depleted fin.** Multiply the equation by \(d\phi/dx\) and integrate:

\[
\frac12\left(\frac{d\phi}{dx}\right)^2=-\frac{qN}{\varepsilon}\left(\phi-V_te^{\phi/V_t}\right)+C.
\]

In a neutral core both \(\phi\) and its slope vanish, so \(C=-qNV_t/\varepsilon\). At the sidewall \(\phi=-B\), and for \(B\gg V_t\) the exponential is negligible:

\[
E(a)^2=\frac{2qN}{\varepsilon}\,(B-V_t).
\]

By Gauss's law the uncovered charge per side is \(\varepsilon E(a)\). Writing it as \(qNW_{\rm eff}\) gives

\[
W_{\rm eff}=\sqrt{\frac{2\varepsilon(B-V_t)}{qN}}.
\]

For \(B=0.5\) V this is 68.3 nm, a little less than 70.1 nm. Electrons that spill from the core into the depleted layer leave donors uncovered deeper in the fin. This takes up a part \(V_t\) of the bending, so less charge is uncovered in total. A numerical solution of the full equation for this fin also gives 68.3 nm. It puts the electron density in the middle at \(0.92N\), so the core is nearly neutral but not fully so.

**Near full depletion.** The potential \(\phi\) cannot have a positive maximum inside the fin, because the equation makes its curvature positive wherever \(\phi>0\). Hence \(\phi\le0\) everywhere, the curvature is nowhere positive, and \(\phi\) and \(n\) are largest in the middle. Call the density there \(n_c\). Gauss's law gives

\[
E(x)=\frac{q}{\varepsilon}\int_0^x\left[N-n(x')\right]dx'.
\]

Integrate \(E\) from 0 to \(a\). The charge at \(x'\) contributes to the field at all points between \(x'\) and \(a\), so it is weighted by \(a-x'\):

\[
\phi(0)-\phi(a)=\frac{q}{\varepsilon}\int_0^a(a-x')\left[N-n(x')\right]dx'.
\]

Because \(0<n\le n_c\), the drop lies between two limits:

\[
\psi_{\rm fd}\left(1-\frac{n_c}{N}\right)\le\phi(0)-\phi(a)<\psi_{\rm fd}.
\]

Within this model \(\psi_{\rm fd}\) is therefore the value that the drop approaches as the electrons disappear. The bending also contains the lowering of the centre, \(-\phi(0)=V_t\ln(N/n_c)\). For \(n_c\ll N\),

\[
B\simeq\psi_{\rm fd}+V_t\ln\frac{N}{n_c}.
\]

If the bending merely equals \(\psi_{\rm fd}\), this last formula does not apply, since it would require \(n_c=N\). The numerical solution at 300 K then gives:

- a density of \(0.17N\) in the middle;
- a density of \(0.025N\) averaged over the fin;
- a centre-to-sidewall drop of 0.970 V, with the remaining 0.046 V being the lowering of the centre.

So a bending of 1.02 V removes about 97% of the electrons but leaves a thin conducting sheet along the mid-plane. At 425 K, with the fin and the bending unchanged, the density in the middle is \(0.19N\) and the average is \(0.034N\).

To reduce the density in the middle to \(10^{-4}N\) at 300 K requires

\[
B=1.0166\ \text{V}+(0.02585\ \text{V})\ln10^4=1.25\ \text{V}.
\]

At 425 K the same criterion requires 1.35 V. Each further factor of ten at 300 K costs \(V_t\ln10=59.5\) mV. In this regime the gates lower the whole fin almost rigidly, while the drop across it stays close to 1.02 V.

## From potential to gate voltage

The full-depletion potential is not a threshold voltage. Suppose that each sidewall carries a 15 nm oxide of relative permittivity 9.0, a rough value. With no charge at the interface, \(\varepsilon E\) is continuous there, so the oxide field is \(qNa/\varepsilon_{\rm ox}\). The charge per side is \(qNa=0.160\ \mu\text{C/cm}^2\), and the oxide takes up

\[
V_{\rm ox}=\frac{qNa\,t_{\rm ox}}{\varepsilon_{\rm ox}}
=\frac{(1.602\times10^{-3}\ \text{C/m}^2)(15\times10^{-9}\ \text{m})}{9.0\times8.854\times10^{-12}\ \text{F/m}}=0.30\ \text{V}.
\]

The drop from the middle of the fin to the gate metal is then \(1.02+0.30=1.32\) V. Under the criterion \(n_c=10^{-4}N\) at 300 K, the gate must lie \(1.25+0.30\approx1.56\) V (from unrounded values) below its flat-band voltage, the gate voltage at which the fin is neutral up to its sidewalls. The fin is off at zero gate voltage, by this criterion, if the flat-band voltage exceeds \(+1.56\) V.

## The model beside a real fin

Fins about 200 nm wide are realistic for vertical GaN transistors. The doping is high for a device meant to be off at zero gate voltage, because it demands the large flat-band voltage found above. At \(10^{16}\ \text{cm}^{-3}\) and the same width, \(\psi_{\rm fd}\) would be only 0.10 V. The permittivity is also uncertain, since GaN is anisotropic and values near 9.5 are in use as well. That value lowers the result to 0.95 V. Real sidewalls carry interface charge, which the model omits. A fixed positive charge of \(10^{12}\) elementary charges per \(\text{cm}^2\), taken as a rough size, equals the donor charge per side found above. It would shift the required gate voltage by another 0.30 V in the negative direction, but it would leave the drop inside the depleted fin unchanged. Interface traps, whose charge changes with the gate voltage, would in addition make each factor of ten in density cost more than 59.5 mV at the gate.

Other omissions matter less for this fin:

- **Donor ionization.** For a rough donor depth of 20 meV, 86% of the donors are ionized in neutral material, but more than 99.9% once \(n=10^{-4}N\). The limiting drop is therefore unaffected, and the bending for \(n_c=10^{-4}N\) falls by only 4 mV. The electron densities quoted above do change, roughly in proportion to the ionized fraction. At a bending of 1.02 V the middle holds \(0.14N\) instead of \(0.17N\) and the average is \(0.0215N\) instead of \(0.025N\). At 0.5 V the core holds \(0.79N\) instead of \(0.92N\). The depth itself is uncertain: the hydrogenic value for a mass of 0.2 and a permittivity of 8.9 is 34 meV, which gives 79% ionization and \(0.13N\) in the middle at 1.02 V.
- **Statistics.** With a rough electron mass of 0.2 free-electron masses, replacing Boltzmann by Fermi–Dirac statistics moves the Fermi level in neutral material by 0.4 meV.
- **Breakdown.** The sidewall field is about 7% of a rough breakdown field of 3 MV/cm. This concerns the field across the fin and says nothing about the field that the drain produces along it.

The drain limits the one-dimensional treatment. A disturbance of the potential that vanishes at metal sidewalls and obeys Laplace's equation has the slowest-decaying form \(\cos(\pi x/w)\,e^{-\pi z/w}\), where \(z\) is the distance along the fin from the drain end of the gate. With the metal directly on the fin, its decay length is \(w/\pi=64\) nm. Over 400 nm, half of an 800 nm gate, it then falls to 0.2% of its initial size. An oxide between fin and metal makes the decay slower. With the 15 nm oxide above, the decay length is 73 nm and 0.4% remains after 400 nm. Whether such a remainder is negligible depends on the initial size. If the drain imposes a field of 2 MV/cm along the fin at the end of the gate, the disturbance starts at about 15 V. At mid-gate it still raises the middle of the fin by about 30 mV without the oxide and about 80 mV with it. This is small against \(\psi_{\rm fd}\) but not against \(V_t\), so even an 800 nm gate lets a high drain voltage increase the residual electron density. With a gate only one or two decay lengths long, the drain would raise the potential in the middle of the fin appreciably, and \(qNw^2/(8\varepsilon)\) would no longer describe the drop. The main values used here are collected in the numerical output below.

## Calculated quantities

```
Fin width: 200 nm; half-width: 100 nm
Donor density: 1.0e+17 cm^-3
Relative permittivity: 8.9
Elementary charge: 1.6022e-19 C
Vacuum permittivity: 8.8542e-12 F/m
GaN permittivity: 7.8802e-11 F/m
Donor charge density: 1.6022e+04 C/m^3
Uncovered charge per side: 0.1602 uC/cm^2
Sidewall field: 0.2033 MV/cm
Full-depletion potential, formula: 1.0166 V
Same, finite-volume Poisson: 1.0166 V
Same, Poisson-Boltzmann limit: 1.0166 V
One-sided full depletion: 4.0663 V
Thermal voltage at 300 K: 25.85 mV
Debye length at 300 K: 11.28 nm
--- Partly depleted fin, bending 0.5 V, 300 K
Depletion width, simple formula: 70.1 nm
Neutral core, simple formula: 59.7 nm
Width with thermal correction: 68.3 nm
Width from numerical charge: 68.3 nm
Centre density n/N: 0.922
--- Bending equal to the full-depletion potential
300 K: centre n/N 0.166, mean 0.0253
300 K: centre-to-sidewall drop 0.9701 V
425 K: centre n/N 0.187, mean 0.0342
425 K: centre-to-sidewall drop 0.9551 V
--- Emptying the centre
Bending for n/N = 1e-4, 300 K: 1.2547 V
Bending for n/N = 1e-4, 425 K: 1.3539 V
Next decade, 300 K: 59.5 mV
--- Neglected effects (rough inputs)
Potential with permittivity 9.5: 0.9524 V
Potential with width 210 nm: 1.1208 V
Oxide: 15 nm, relative permittivity 9.0
Oxide voltage drop: 0.3016 V
Gate-to-centre drop with oxide: 1.3182 V
Rough breakdown field: 3 MV/cm
Sidewall/breakdown field: 0.068
Electron mass ratio: 0.2
Band density of states: 2.24e+18 cm^-3
Degeneracy shift of Fermi level: 0.41 mV
Donor depth: 20 meV
Ionized fraction, neutral GaN: 0.858
Ionized fraction at n/N = 1e-4: 0.99998
Tunnelling exponent (WKB): 231
Drain-potential decay length: 63.7 nm
Gate length: 800 nm
Decay factor over half the gate: 1.87e-03
```
